# Seebeck Coefficient of a Tunnel Junction from Its Transmission Slope: test program

```python
"""
Result under test: the Mott approximation for the Seebeck coefficient,
    S = -(pi^2/3) (kB^2 T / e) a,    a = d ln(tau)/dE at the Fermi energy,
which gives a magnitude near 15 microvolt/K for a = 2 per eV at 300 K.
tau(E): total transmission; E is measured from the Fermi energy, in eV.
S = -(V_hot - V_cold)/(T_hot - T_cold); e > 0.
Barrier model: height phi above the Fermi energy, thickness d, mass m_b.
Reference values come from Landauer integrals and from wave matching.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

kB, e, hbar, m_e = const.k, const.e, const.hbar, const.m_e
pi = np.pi
T = 300.0                     # K
slope = 2.0                   # 1/eV
phi = 3.0                     # eV
mass_ratio = 0.4              # m_b / m_e
depth_up, depth_down = 4.5, 2.5   # eV, band bottoms below Fermi energy
c0 = hbar**2 / (2 * m_e) / e * 1e18   # eV nm^2


def mott(a_per_eV, temp):
    """Seebeck coefficient in V/K, evaluated in SI units."""
    return -(pi**2 / 3) * kB**2 * temp / e * (a_per_eV / e)


def landauer(tau, temp):
    """Linear-response Seebeck coefficient in V/K by quadrature."""
    kt = kB * temp / e
    x = np.linspace(-30, 30, 241)
    weight = expit(x) * expit(-x)
    values = tau(x * kt) * weight
    return -(kB / e) * np.sum(x * values) / np.sum(values)


kT = kB * T / e
S_mott = mott(slope, T)

# Thermal moments of the Fermi window
def moment(n):
    return quad(lambda x: x**n * expit(x) * expit(-x), -60, 60,
                points=[0], limit=200)[0]


m2, m4 = moment(2), moment(4)
assert abs(m2 - pi**2 / 3) < 1e-7
assert abs(m4 - 7 * pi**4 / 15) < 1e-5

# Exponential transmission: closed form against quadrature
S_exp = landauer(lambda E: np.exp(slope * E), T)
y = pi * slope * kT
S_closed = -(1 / slope - pi * kT / np.tan(y)) / T
assert abs(S_exp / S_closed - 1) < 1e-8
assert abs((S_exp / S_mott - 1) / (y**2 / 15) - 1) < 0.02

# Tunnel barrier with the thickness that yields the requested slope
d = slope * hbar * np.sqrt(phi * e / (2 * mass_ratio * m_e)) / e * 1e9
kappa0 = np.sqrt(mass_ratio * phi / c0)


def tau_wkb(E):
    return np.exp(-2 * d * np.sqrt(mass_ratio * (phi - E) / c0))


def log_slope(tau, h=1e-3):
    return float((np.log(tau(h)) - np.log(tau(-h))) / (2 * h))


assert abs(log_slope(tau_wkb) - slope) < 1e-5
S_wkb = landauer(tau_wkb, T)
b, c = slope / (2 * phi), 3 * slope / (4 * phi**2)
t2 = slope**2 + b
t3 = slope**3 + 3 * slope * b + c
next_order = (7 * pi**2 / 30 * t3 / slope - pi**2 / 6 * t2) * kT**2
assert abs(S_wkb / S_mott - 1 - next_order) < 1e-4
S_400, S_400_full = mott(slope, 400.0), landauer(tau_wkb, 400.0)
assert abs(S_400_full / S_400 - 1) < 0.01

# Finite temperature drop: solve for zero current with full Fermi functions
drop = 10.0
energy = np.linspace(-1.0, 1.0, 4001)


def current(dmu):
    hot = expit(-(energy - dmu / 2) / (kB * (T + drop / 2) / e))
    cold = expit(-(energy + dmu / 2) / (kB * (T - drop / 2) / e))
    return np.sum(tau_wkb(energy) * (hot - cold)) / tau_wkb(0.0)


dmu_open = brentq(current, -0.01, 0.01, xtol=1e-15)
S_finite = dmu_open / drop
assert S_finite < 0
assert abs(S_finite / S_wkb - 1) < 2e-3

# Same slope at the Fermi energy, but structure of width gamma
def tanh_ratio(gamma):
    def tau(E):
        return 1 + slope * gamma * np.tanh(E / gamma)
    assert abs(log_slope(tau, 1e-5) - slope) < 1e-3
    return landauer(tau, T) / S_mott


ratio_sharp, ratio_smooth = tanh_ratio(0.025), tanh_ratio(0.4)
assert ratio_sharp < 0.5 and ratio_smooth > 0.97

# Transverse momentum in the exponential model
def tau_transverse(E):
    k2 = mass_ratio * (phi - E) / c0
    return quad(lambda q: 2 * q * np.exp(-2 * d * (np.sqrt(k2 + q * q)
                - kappa0)), 0, 40, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


slope_trans = log_slope(tau_transverse)
kd2 = 2 * kappa0 * d
assert abs(slope_trans - (slope - kd2 / (kd2 + 1) / (2 * phi))) < 1e-5
S_trans = mott(slope_trans, T)


# Wave matching at a rectangular barrier between two free-electron bands
def match(E, q2, left, right, thick):
    """Return transmission and reflection probabilities; q2 in 1/nm^2."""
    E, q2 = np.broadcast_arrays(np.asarray(E, float), np.asarray(q2, float))
    kl = np.sqrt((E + left) / c0 - q2)
    kr = np.sqrt((E + right) / c0 - q2)
    kap = np.sqrt(mass_ratio * (phi - E) / c0 + q2)
    w, g = kap / mass_ratio, np.exp(-kap * thick)
    M = np.zeros(E.shape + (4, 4), complex)
    rhs = np.zeros(E.shape + (4, 1), complex)
    M[..., 0, 0], M[..., 0, 1], M[..., 0, 2] = 1, -1, -g
    M[..., 1, 0], M[..., 1, 1], M[..., 1, 2] = -1j * kl, w, -w * g
    M[..., 2, 1], M[..., 2, 2], M[..., 2, 3] = g, 1, -1
    M[..., 3, 1], M[..., 3, 2], M[..., 3, 3] = -w * g, w, -1j * kr
    rhs[..., 0, 0], rhs[..., 1, 0] = -1, -1j * kl
    sol = np.linalg.solve(M, rhs)[..., 0]
    return kr / kl * abs(sol[..., 3])**2, abs(sol[..., 0])**2


trans, refl = match(0.0, 0.0, depth_up, depth_down, 0.2)
assert abs(trans + refl - 1) < 1e-10
back = match(0.0, 0.0, depth_down, depth_up, 0.2)[0]
assert abs(trans / back - 1) < 1e-10
slope_d, slope_2d = [log_slope(lambda E, L=L: match(
    E, 0.0, depth_up, depth_up, L)[0]) for L in (d, 2 * d)]
assert abs(slope_2d - slope_d - slope) < 1e-3

nodes, weights = np.polynomial.legendre.leggauss(40)
u, wu = (nodes + 1) / 2, weights / 2


def channel(E, left, right):
    """Transmission summed over conserved transverse momentum."""
    E = np.asarray(E, float)
    q2max = (E + min(left, right)) / c0
    prob = match(E[..., None], q2max[..., None] * u, left, right, d)[0]
    return q2max * np.sum(prob * wu, axis=-1)


def tau_parallel(E):
    return (channel(E, depth_up, depth_up)
            + channel(E, depth_down, depth_down))


def tau_anti(E):
    return (channel(E, depth_up, depth_down)
            + channel(E, depth_down, depth_up))


S_P, S_AP = landauer(tau_parallel, T), landauer(tau_anti, T)
slope_P, slope_AP = log_slope(tau_parallel), log_slope(tau_anti)
for full, a_fit in ((S_P, slope_P), (S_AP, slope_AP)):
    assert abs(full / mott(a_fit, T) - 1) < 0.02
    assert abs(full / S_mott - 1) < 0.35

assert abs(abs(S_mott) * 1e6 - 15) < 0.5
uV = 1e6
print(f"Temperature: {T:.0f} K")
print(f"Logarithmic slope: {slope:.1f} 1/eV")
print(f"kB/e: {kB / e * uV:.3f} microvolt/K")
print(f"Thermal energy kB T: {kT:.6f} eV")
print(f"Slope times kB T: {slope * kT:.5f} (no unit)")
print(f"Second thermal moment, quadrature: {m2:.6f} (no unit)")
print(f"Fourth thermal moment, quadrature: {m4:.5f} (no unit)")
print(f"Mott Seebeck coefficient: {S_mott * uV:.3f} microvolt/K")
print(f"Slope for 15 microvolt/K: {slope * 15e-6 / abs(S_mott):.4f} 1/eV")
print(f"Magnitude if slope were of log10: "
      f"{abs(mott(slope * np.log(10), T)) * uV:.2f} microvolt/K")
print(f"Exponential tau, full integral: {S_exp * uV:.3f} microvolt/K")
print(f"Exponential tau, excess over Mott: {100*(S_exp/S_mott-1):.3f} %")
print(f"Estimate y^2/15 of that excess: {100 * y**2 / 15:.3f} %")
print(f"tanh tau, width 0.025 eV, S/S_Mott: {ratio_sharp:.3f} (no unit)")
print(f"tanh tau, width 0.4 eV, S/S_Mott: {ratio_smooth:.3f} (no unit)")
print(f"Barrier height: {phi:.1f} eV")
print(f"Barrier mass: {mass_ratio:.1f} m_e")
print(f"Barrier thickness for the slope: {d:.3f} nm")
print(f"Decay constant kappa: {kappa0:.3f} 1/nm")
print(f"kappa times thickness: {kappa0 * d:.3f} (no unit)")
print(f"Exponential factor at Fermi energy: {tau_wkb(0.0):.3e} (no unit)")
print(f"Barrier, full integral: {S_wkb * uV:.3f} microvolt/K")
print(f"Barrier, excess over Mott: {100 * (S_wkb / S_mott - 1):.3f} %")
print(f"Barrier, next-order estimate: {100 * next_order:.3f} %")
print(f"Temperature drop: {drop:.0f} K")
print(f"Open-circuit V_hot - V_cold: {-dmu_open * uV:.2f} microvolt")
print(f"Seebeck from finite drop: {S_finite * uV:.3f} microvolt/K")
print(f"Mott Seebeck at 400 K: {S_400 * uV:.3f} microvolt/K")
print(f"Barrier, full integral at 400 K: {S_400_full*uV:.3f} microvolt/K")
print(f"Slope with transverse momentum: {slope_trans:.4f} 1/eV")
print(f"Mott Seebeck with that slope: {S_trans * uV:.3f} microvolt/K")
print(f"Band depths, up and down: {depth_up:.1f}, {depth_down:.1f} eV")
print(f"Matched barrier, parallel slope: {slope_P:.4f} 1/eV")
print(f"Matched barrier, antiparallel slope: {slope_AP:.4f} 1/eV")
print(f"Matched barrier, parallel S: {S_P * uV:.3f} microvolt/K")
print(f"Matched barrier, antiparallel S: {S_AP * uV:.3f} microvolt/K")
print(f"Parallel minus antiparallel S: {(S_P-S_AP)*uV:.3f} microvolt/K")
print(f"Parallel, change from Mott value: {100*(S_P/S_mott-1):.1f} %")
print(f"Antiparallel, change from Mott value: {100*(S_AP/S_mott-1):.1f} %")
print("finished without a failed check")
```

It prints:

```
Temperature: 300 K
Logarithmic slope: 2.0 1/eV
kB/e: 86.173 microvolt/K
Thermal energy kB T: 0.025852 eV
Slope times kB T: 0.05170 (no unit)
Second thermal moment, quadrature: 3.289868 (no unit)
Fourth thermal moment, quadrature: 45.45758 (no unit)
Mott Seebeck coefficient: -14.658 microvolt/K
Slope for 15 microvolt/K: 2.0467 1/eV
Magnitude if slope were of log10: 33.75 microvolt/K
Exponential tau, full integral: -14.684 microvolt/K
Exponential tau, excess over Mott: 0.176 %
Estimate y^2/15 of that excess: 0.176 %
tanh tau, width 0.025 eV, S/S_Mott: 0.365 (no unit)
tanh tau, width 0.4 eV, S/S_Mott: 0.982 (no unit)
Barrier height: 3.0 eV
Barrier mass: 0.4 m_e
Barrier thickness for the slope: 1.069 nm
Decay constant kappa: 5.612 1/nm
kappa times thickness: 6.000 (no unit)
Exponential factor at Fermi energy: 6.144e-06 (no unit)
Barrier, full integral: -14.703 microvolt/K
Barrier, excess over Mott: 0.308 %
Barrier, next-order estimate: 0.306 %
Temperature drop: 10 K
Open-circuit V_hot - V_cold: 147.03 microvolt
Seebeck from finite drop: -14.703 microvolt/K
Mott Seebeck at 400 K: -19.544 microvolt/K
Barrier, full integral at 400 K: -19.652 microvolt/K
Slope with transverse momentum: 1.8462 1/eV
Mott Seebeck with that slope: -13.530 microvolt/K
Band depths, up and down: 4.5, 2.5 eV
Matched barrier, parallel slope: 2.1415 1/eV
Matched barrier, antiparallel slope: 2.1612 1/eV
Matched barrier, parallel S: -15.736 microvolt/K
Matched barrier, antiparallel S: -15.880 microvolt/K
Parallel minus antiparallel S: 0.144 microvolt/K
Parallel, change from Mott value: 7.4 %
Antiparallel, change from Mott value: 8.3 %
finished without a failed check
```
